Trap Occupation under a Fast Sinusoidal Drain Voltage

A transistor trap captures electrons at a rate that rises steeply with drain voltage and releases them slowly. The problem is to find how full it stays when the drain voltage swings at radio frequency, and what this does to the current.

Let f be the probability that the trap is full. An empty trap captures at the rate c, and a full one emits at the constant rate e. (The letter e always means this rate; exponentials are written exp.) Then

f′ = c(t)(1 − f) − e f.

The capture rate is assumed to follow the drain voltage without delay:

c = c_q exp[(V − V_q)/V_0], V(t) = V_q + V_a cos ωt.

Here V_q is the bias, c_q the capture rate at that bias, and V_0 the voltage that multiplies the rate by exp(1). Write z = V_a/V_0, θ = ωt and T = 2π/ω. Angle brackets denote an average over one period.

**(a) Find the mean capture rate C = ⟨c⟩.**

Expand the exponential:

C/c_q = ⟨exp(z cos θ)⟩ = Σ_n zⁿ⟨cosⁿθ⟩/n!.

Odd powers average to zero, because cos θ changes sign when θ advances by π. For even powers write cos θ = [exp(iθ) + exp(−iθ)]/2 and use the binomial theorem. Only the term with equal numbers of both exponentials survives the average:

⟨cos²ᵏθ⟩ = (2k)!/(4ᵏ k!²).

The factor (2k)! cancels, leaving

C/c_q = Σ_k (z/2)²ᵏ/k!² = I_0(z).

This series is the modified Bessel function of order zero, so

C = c_q I_0(z).

No assumption about frequency has entered. For a small swing I_0 ≈ 1 + z²/4: the linear response averages out and the curvature of the exponential remains.

**(b) When does the mean rate alone fix the occupation?**

Use the empty fraction u = 1 − f. Since u′ = −f′,

u′ = −c u + e(1 − u) = e − (c + e)u.

Split the rate as c = C + S′(t). Because c − C has zero mean, S is periodic; choose its constant so that ⟨S⟩ = 0. Let G = (C + e)t + S(t), so that G′ = c + e. Then

d[u exp(G)]/dt = e exp(G).

Integrate from the distant past to t, and let s be the time before t:

u(t) = e ∫₀^∞ exp[−(C + e)s − Δ] ds, Δ = S(t) − S(t − s).

This solution is periodic. The difference D of any two solutions obeys D′ = −(c + e)D, so one period multiplies it by exp[−(C + e)T]; S contributes nothing over a full period. Every starting state therefore approaches the periodic one.

Now bound Δ. It is periodic in s, so it suffices to take 0 ≤ s < T:

Δ = ∫ from t−s to t of c dt′ − Cs.

The integral of the positive rate c over part of a period lies between 0 and CT, and Cs lies in the same range. Hence |Δ| ≤ CT. With Δ = 0 the solution is

u_0 = e/(C + e),

and the bound on Δ gives, at every instant,

u_0 exp(−CT) ≤ u(t) ≤ u_0 exp(CT).

If CT ≪ 1, the occupation is therefore close to

f_0 = C/(C + e) = c_q I_0(z)/[c_q I_0(z) + e].

The Bessel function multiplies the capture rate, not the occupation, which saturates at one. The condition contains the mean capture rate and not its peak.

This closeness is absolute. Relative to f_0, the deviation is at most (u_0/f_0)[exp(CT) − 1] = (e/C)[exp(CT) − 1] ≈ eT. A nearly empty trap thus has small relative ripple if eT ≪ 1 as well.

**(c) Find the first correction at finite frequency, and the opposite, slow limit.**

For any real Δ, exp(−Δ) ≥ 1 − Δ. At fixed s, the average of Δ over t is zero, so ⟨exp(−Δ)⟩ ≥ 1. The integral for u then gives ⟨u⟩ ≥ u_0, or

⟨f⟩ ≤ f_0 at any frequency.

For the size of the shift, expand to second order:

⟨exp(−Δ)⟩ ≈ 1 + ⟨Δ²⟩/2 = 1 + ⟨S²⟩ − ⟨S(t)S(t − s)⟩.

Define I_n(z) = ⟨exp(z cos θ) cos nθ⟩. The Fourier series of the rate is c = c_q[I_0 + 2Σ I_n cos nωt], with n ≥ 1. Integrating its oscillating part gives

S = 2c_q Σ I_n sin(nωt)/(nω),

⟨S²⟩ = 2(c_q/ω)² Σ I_n²/n²,

since each sin² averages to 1/2. The correlation ⟨S(t)S(t − s)⟩ has the same terms, each multiplied by cos nωs. With k = C + e, weighting by the memory of the trap gives

k∫₀^∞ exp(−ks) cos(nωs) ds = k²/(k² + n²ω²).

This is small when ω ≫ k, so the correlation drops out at leading order. The cubic term in Δ is at least one order higher in 1/ω. Thus ⟨u⟩ ≈ u_0(1 + ⟨S²⟩), and

⟨f⟩ − f_0 ≈ −(1 − f_0)⟨S²⟩.

The shift falls as 1/ω²; there is no term in 1/ω.

In the slow limit the trap remembers no further back than about 1/e. During that time ln c changes by at most zω/e. If this is small, the capture integral over the memory time is nearly c(t)s, and the solution becomes u = e/(c + e). Therefore

⟨f⟩ → ⟨c/(c + e)⟩.

Here the occupation is averaged after saturation, so in general the Bessel function no longer sets it. The function returns in two limits. If c ≪ e throughout the cycle, the trap stays nearly empty and the average reduces to C/e. If c ≫ e throughout, the trap stays nearly full and its mean empty fraction is e⟨1/c⟩ = (e/c_q)I_0(z), because ⟨exp(−z cos θ)⟩ is also I_0(z). A fast drive would instead leave it empty for a fraction e/[c_q I_0(z)].

**(d) Which steady voltage fills the trap equally, and does the trap "see" the peak?**

At fixed e, equal occupation requires equal capture rate. Setting c_q exp[(V_eq − V_q)/V_0] = c_q I_0(z) gives

V_eq = V_q + V_0 ln I_0(z).

For small z this is V_q + V_a²/(4V_0). For large z, capture is concentrated near the voltage peak, where cos θ ≈ 1 − θ²/2. The average becomes a Gaussian integral:

I_0(z) ≈ (1/2π)∫ exp(z − zθ²/2) dθ = exp(z)/√(2πz).

With V_peak = V_q + V_a,

V_eq ≈ V_peak − (V_0/2) ln(2πz).

The trap sees a voltage below the peak because the peak is brief. The part of the cycle within V_0 of the peak satisfies zθ²/2 < 1. With x = θ√(z/2), its share of all capture tends to

(1/√π)∫ from −1 to 1 of exp(−x²) dx = erf(1) ≈ 0.843.

**(e) The gate also swings. Suppose it adds y cos(θ + φ) to ln c. What changes?**

The two cosines combine into one:

z cos θ + y cos(θ + φ) = Re{[z + y exp(iφ)] exp(iθ)}.

This is a cosine of amplitude |z + y exp(iφ)| with a shifted phase. A shift does not alter a full-cycle average, so I_0(z) becomes I_0(|z + y exp(iφ)|). If a positive gate excursion aids capture while the gate moves opposite to the drain, the argument becomes |z − y|, which is smaller than z as long as the gate term is not too strong (0 < y < 2z).

**(f) Apply the result to a silicon carbide transistor at 400 K.**

Consider a 4H-SiC metal-semiconductor field-effect transistor with V_q = 50 V, V_a = 40 V, V_0 = 8 V and a 2.0 GHz drive. The trap lies 0.85 eV below the conduction band, is neutral when empty and sits away from the gate edge.

The emission rate follows from equilibrium, where c = σvn for cross-section σ, mean thermal speed v and electron density n. Measure energy from the band edge, with chemical potential μ. From here on kT is the thermal energy, with k Boltzmann's constant and T the temperature; in the product CT, T is still the drive period. For a non-degenerate band n = N_c exp(μ/kT). For a trap with unit degeneracy factor, f/(1 − f) = exp[(μ + E_t)/kT], which must equal c/e. Hence

e = σ v N_c exp(−E_t/kT).

In atomic units, with M valleys and two spins, integration over momentum gives

N_c = 2M∫ exp(−p²/2mkT) d³p/(2π)³ = 2M(mkT/2π)^(3/2).

The Maxwell distribution gives v = ∫v³exp(−av²)dv / ∫v²exp(−av²)dv with a = m/(2kT). The integrals are 1/(2a²) and √π/(4a^(3/2)), so v = 2/√(πa) = √(8kT/πm).

For σ = 1.0×10⁻¹⁵ cm², v = 1.99×10⁷ cm/s and N_c = 2.82×10¹⁹ cm⁻³, the prefactor is 5.6×10¹¹ s⁻¹. The thermal exponential reduces it to e = 10.96 s⁻¹. The chosen capture rate at bias is c_q = 1 s⁻¹. Read as σvn, it corresponds to only 5×10⁷ electrons per cm³, so the trap must sit in depleted or semi-insulating material; in undepleted channel material, with n near 9×10¹⁶ cm⁻³, c would be about 2×10⁹ s⁻¹ and the trap would be full with or without drive. Then

z = 40/8 = 5, I_0(5) = 27.24, C = 27.24 s⁻¹,

f without drive = 1/(1 + 10.96) = 0.084,

f_0 = 27.24/(27.24 + 10.96) = 0.713.

The enhancement of 27 in capture raises the occupation by a factor of 8.5, because the trap saturates. The comparison holds bias and temperature fixed.

The equivalent steady voltage is 50 + 8 ln 27.24 = 76.4 V, against a peak of 90 V; the large-z formula gives 76.2 V. The trap makes 83% of its captures within 8 V of the peak, in 20% of the cycle. It fills with time constant 1/(C + e) = 26 ms. When the drive stops, the rate becomes c_q + e and recovery has a time constant of 84 ms: the current loss outlasts the signal by many millions of periods.

At 2 GHz, CT = 1.4×10⁻⁸, so the fast limit is amply met. Direct integration of the rate equation at much lower frequencies makes the correction visible. At 100 Hz the mean shift from f_0 is −9.89×10⁻⁴, against −9.92×10⁻⁴ from part (c). At 20 Hz, where CT = 1.36, the values are −0.0229 and −0.0248, and the expansion is losing accuracy. In the slow limit the mean occupation is 0.326, less than half of f_0.

For a first estimate of current loss, let each trapped electron remove one channel electron without changing carrier speed. A channel 250 nm thick with 1.0×10¹⁷ donors per cm³ holds 2.5×10¹² cm⁻² if every donor is ionized and no part of the channel is depleted. With 3.0×10¹¹ traps per cm², the loss is 0.713 × 0.12 = 8.6% under drive and 1.0% without it.

**(g) How far do the neglected effects move the answer?**

Field-assisted emission comes first. An electron can be excited to an energy ε below the band edge and then tunnel through a triangular barrier in a field F. The thermal gain is exp(ε/kT), and the semiclassical tunnelling exponent is

−2∫₀^(ε/F) √[2m(ε − Fx)] dx = −4√(2m) ε^(3/2)/(3F).

The total exponent is greatest when 1/kT = 2√(2mε)/F, or ε = F²/[8m(kT)²]. There the tunnelling cost is two thirds of ε/kT, leaving the gain

ε/(3kT) = F²/[24m(kT)³].

This requires ε below E_t and omits prefactors. Here m is the mass along the field, taken as 0.33 electron masses; it differs from the averaged mass of 0.39 used in N_c and v. Take a trap field of 0.20 MV/cm at peak voltage, proportional to V during the cycle. The proportionality is an assumption: in the depletion model used below, the point that reaches 0.20 MV/cm at the peak is field-free for about 70% of the cycle. The formula then raises mean emission by 4%. For a fast drive the emission rate enters through its mean, just as c does, so f would fall to 0.705. The gain exponent is below 0.1 even at peak voltage, however, so the omitted prefactor can decide the size of the change, and it depends on the emission model. If emission follows the thermally weighted local density of band states in a uniform field, the prefactor is exactly one and the 4% stands. If instead the tunnelling paths below the edge are added in one dimension, as 1 + ∫exp(ε/kT) × (tunnelling factor) dε/kT, mean emission rises by 85% and f falls to 0.57.

If the empty trap were positively charged, the electron would leave through the potential −1/(κr) − Fr, with κ the relative permittivity. Its maximum is at r = 1/√(κF), where the barrier is lowered by 2√(F/κ), or 0.109 eV at peak field. Applied in all directions, which overstates it, this raises mean emission twelvefold and cuts f to 0.17. Averaged over escape directions, with no change against the field, the factor is 3.4 and f is 0.42. Even as a rough estimate, this shows that the charge state of the trap can change f strongly.

At the gate edge, let a depletion layer of width w hold N donors per unit volume. Its field falls linearly from F_m = 4πNw/κ to zero, and the voltage is F_m w/2, so F_m² = 8πNV/κ. With the drain at 90 V and the gate at −8 V, V is 98 V and this gives 1.9 MV/cm, below a rough critical field of 3 MV/cm; field crowding is not included. At that field, with ε capped at E_t, the tunnelling exponential alone gives a factor of about 5000 for a mass of 0.33. The factor depends strongly on direction: it runs from about 130 to 8700 for masses from 0.58 down to 0.31. The omitted prefactors can move it either way: for a mass of 0.33 the local-density model gives about 2600 and the one-dimensional sum about 4×10⁴. The constant-e result does not apply to traps there.

The other changes, each made alone, are:

- Trapped charge opposes further capture. A full sheet 250 nm from the channel shifts the potential by 4πN_t d/κ, or 1.4 V, with N_t the trap sheet density and d the distance. Reducing C by exp(−1.4f/8) and solving for f gives 0.688. This assumes that the local shift acts like an equal change of drain voltage. If it acts more directly on the electron supply the effect is far larger: a scale of 0.5 V gives f = 0.43, and a scale equal to the thermal voltage (0.034 V) gives 0.08.
- A 4 V gate swing in antiphase, with an assumed scale of 8 V, gives I_0(4.5) = 17.5 and f = 0.615.
- A second harmonic of 4 V, aligned with the peak, raises the factor to 38.3 and f to 0.778.
- A temperature of 390 K gives f = 0.83, and 410 K gives 0.56.
- A degeneracy factor of two, as for a spinless trap that captures one electron of either spin, halves e and gives f = 0.83.
- Averaging the voltage over a 7.5 ps transit lowers I_0 by 0.17%. Mass anisotropy changes the thermal speed by 1.5%, and the doping is 0.35% of N_c, so degeneracy is slight.

Compared with real devices, the doping, dimensions, bias and masses are rough values in the regime of SiC power transistors. The trap depth, cross-section, density, c_q and V_0 are chosen round values, not properties of an identified defect. Real devices may also have several trap levels, a changing temperature and a capture law that is not purely exponential from 10 to 90 V. A 10 K change alone moves f by 0.12 to 0.15; a departure from the exponential near the peak would act directly on the 83% of capture that occurs there. The supply of electrons is a further limit. By V = 2πNw²/κ, a total voltage of about 5.8 V across the depletion layer, built-in part included, empties the whole 250 nm channel under the gate. In this one-dimensional estimate, which ignores any lowering of the barrier under the gate by the drain voltage, a gate at −8 V largely cuts off the channel current near the drain peak. Capture there then needs another source of electrons, such as leakage or the undepleted part of the channel near the drain. If capture needed channel current instead, most of the capture counted here would be lost. The 8.6% loss is therefore a result for this model, not a prediction for a given transistor. Further values are in the numerical output.

Computed values

```
Bias, swing amplitude, V_0: 50, 40, 8 V
Drive frequency: 2.0 GHz; temperature: 400 K
Trap depth: 0.85 eV; cross-section: 1.0e-15 cm2
Rough electron masses: 0.58, 0.31, 0.33 m_e; valleys: 3
Density-of-states mass: 0.390 m_e; permittivity ratio: 9.7
Thermal speed: 1.990e+07 cm/s; N_c: 2.823e+19 cm-3
Emission rate e: 10.964 1/s; capture rate at bias c_q: 1.000 1/s
z = V_a/V_0: 5.000; enhancement I0(z): 27.2399
Mean capture rate C: 27.240 1/s; peak rate: 148.41 1/s
Occupation without drive: 0.0836; with fast drive f0: 0.7130
Equivalent dc voltage: 76.44 V; peak voltage: 90.0 V
Large-z estimate of equivalent voltage: 76.21 V
Capture share within V_0 of peak: 0.8300; large-z limit: 0.8427
Fraction of cycle within V_0 of peak: 0.2048
Filling time under drive: 26.18 ms; recovery time: 83.58 ms
C*T at the drive frequency: 1.362e-08
Predicted mean shift at drive frequency: -2.48e-18
200 Hz: C*T 0.1362; integrated mean f 0.712765
  shift from f0: -2.4787e-04; second-order formula: -2.4808e-04
100 Hz: C*T 0.2724; integrated mean f 0.712023
  shift from f0: -9.8899e-04; second-order formula: -9.9233e-04
20 Hz: C*T 1.3620; integrated mean f 0.690126
  shift from f0: -2.2887e-02; second-order formula: -2.4808e-02
Slow limit of mean f: 0.32609; integrated at 0.01 Hz: 0.32609
Trap sheet density: 3.0e+11 cm-2; channel sheet density: 2.50e+12 cm-2
Rough current loss: 1.00 % undriven, 8.56 % driven
NEGLECTED EFFECTS
Doping: 1.0e+17 cm-3; channel: 250 nm; gate-drain gap: 1500 nm
Peak drain-gate voltage: 98 V; depletion length: 1025 nm
Gate-edge field: 1.912 MV/cm; rough critical field: 3.0 MV/cm
Peak field at trap: 0.20 MV/cm; tunnelling mass: 0.33 m_e
Tunnelling: mean emission factor 1.0396; f 0.7050
Tunnelling factor at gate-edge field: 5.31e+03
Attractive trap: barrier lowering at peak 0.1090 eV
  mean emission factor 11.90; f 0.1727
Trapped-charge shift if full: 1.399 V; f with feedback: 0.6878
Gate amplitude 4 V, scale 8 V, antiphase: factor 17.481; f 0.6146
10 % second harmonic: factor 38.329; f 0.7776
Rough saturation speed: 2.0e+07 cm/s; transit time: 7.50 ps
Change of I0 from transit averaging: -0.165 %
At 390 K: e 5.538 1/s; f 0.8310
At 410 K: e 21.020 1/s; f 0.5644
Anisotropic mass: change of thermal speed 1.52 %
Degeneracy measure doping/N_c: 3.54e-03
Electron density needed for peak capture: 7.46e+09 cm-3
```
